# Deposition Threshold for Suppressing Step Pairing on a Strained Vicinal Surface

A vicinal surface descends towards $+x$ through identical straight steps of height $h$ at positions $x_n$. The film has biaxial misfit stress $\sigma$. Film and substrate form one isotropic elastic half-space with Young modulus $Y$ and Poisson ratio $\nu$. Atoms arrive at rate $F$ per unit area, diffuse with diffusivity $D$, and join steps without desorbing or forming islands. One atom occupies area $\Omega$ in a layer, so $R=\Omega F$ is the growth rate in layers per second.

A step exchanges adatoms with its lower terrace at rate constant $k_+=D/d_+$ and with its upper terrace at $k_-=D/d_-$. A normal Ehrlich-Schwoebel barrier hinders exchange with the upper terrace, so $d_->d_+$. Adatoms do not cross a step without attaching. Lengths in the example are in nm and energies in eV.

## (a) How do the steps interact, and what is their chemical potential?

**Solution.** On a surface of height $H(x)$ the condition of zero traction is, to first order in slope, $\sigma_{xz}=\sigma H'(x)$ on the mean plane. Integrated across a down-step, this is a tangential line force of magnitude $f=\sigma h$. All steps carry the same sign.

Consider first a traction $\sigma_{xz}=\tau\cos Kx$ on a solid filling $z<0$. The Airy function $\varphi=Bze^{Kz}\sin Kx$ is biharmonic and gives $\sigma_{zz}=\varphi_{xx}=0$ at $z=0$. There $\sigma_{xz}=-\varphi_{xz}=-BK\cos Kx$, so $B=-\tau/K$, and $\sigma_{xx}=\varphi_{zz}=2BK\sin Kx=-2\tau\sin Kx$. In plane strain $\partial_xu_x=(1-\nu^2)\sigma_{xx}/Y$ at this surface. Integration gives
$$u_x=\frac{2(1-\nu^2)\tau}{YK}\cos Kx .$$

A line force is $f\delta(x)=(f/\pi)\int_0^\infty\cos Kx\,dK$. Since $\int_0^\infty(\cos Kr-\cos Kr_0)\,dK/K=-\ln(r/r_0)$, its displacement is $-[2(1-\nu^2)f/(\pi Y)]\ln r$ plus a constant. At fixed forces the total energy, including the potential of the loads, is $-\tfrac12\sum fu$. The two cross terms of a pair add to $-fu(r)=\alpha_1\ln r$, with
$$\alpha_1=\frac{2(1-\nu^2)\sigma^2h^2}{\pi Y}.$$
This is an attraction. Force dipoles and step entropy add a repulsion, modelled by $\alpha_2/(2r^2)$ per unit length.

Moving step $n$ forward by $\delta x$ adds $\delta x/\Omega$ atoms per unit length. Hence $\mu_n=\Omega\,\partial E/\partial x_n$, or
$$\mu_n=-\Omega\sum_{m\ne n}\left[\frac{\alpha_1}{x_m-x_n}-\frac{\alpha_2}{(x_m-x_n)^3}\right].$$
For equal spacing the terms cancel in pairs and $\mu_n=0$.

## (b) How does a terrace divide its atoms between its two steps?

**Solution.** Let terrace $n$ have width $l_n=x_{n+1}-x_n$, and let $s$ be the distance from step $n$. Diffusion is taken as fast compared with step motion, so $Dc''+F=0$ and $c=A+Bs-Fs^2/(2D)$. The equilibrium densities at the steps are $c_n=c_0(1+\mu_n/kT)$, valid for $|\mu_n|\ll kT$.

Attachment at $s=0$ requires $DB=(D/d_+)(A-c_n)$, so $A=c_n+d_+B$. At $s=l_n$ it requires
$$-(DB-Fl_n)=\frac{D}{d_-}\left(A+Bl_n-\frac{Fl_n^2}{2D}-c_{n+1}\right).$$
Multiplying by $d_-/D$, inserting $A$ and collecting $B$ gives, with $L_n=l_n+d_++d_-$,
$$DB=Fg_+(l_n)+\frac{D(c_{n+1}-c_n)}{L_n},\qquad g_+(l_n)=\frac{l_n(l_n/2+d_-)}{L_n}.$$
This is the flux into step $n$. The rest of $Fl_n$ enters step $n+1$:
$$Fg_-(l_n)-\frac{D(c_{n+1}-c_n)}{L_n},\qquad g_-(l_n)=\frac{l_n(l_n/2+d_+)}{L_n}.$$
The deposited atoms are shared unequally, by
$$\Delta(l)=g_+-g_-=\frac{l(d_--d_+)}{l+d_++d_-}.$$
With a normal barrier a step is fed mainly from the terrace in front of it.

## (c) At what rate does a small disturbance of the spacing grow?

**Solution.** Adding the fluxes from both sides of step $n$,
$$\dot x_n=\Omega F[g_+(l_n)+g_-(l_{n-1})]+\Omega D\left[\frac{c_{n+1}-c_n}{L_n}-\frac{c_n-c_{n-1}}{L_{n-1}}\right].$$
Set $x_n=nl+\Omega Flt+\epsilon_n$ with $\epsilon_n=\epsilon e^{ikn+\omega t}$, $0<k<2\pi$.

*Elastic part.* Expanding $\mu_n$ and joining the neighbours at $\pm m$, for which $e^{ikm}+e^{-ikm}-2=-2(1-\cos km)$, gives $\delta\mu_n=-\Omega G(k)\epsilon_n$ with
$$G=2\sum_{m\ge1}\left[\frac{\alpha_1}{m^2l^2}-\frac{3\alpha_2}{m^4l^4}\right](1-\cos km).$$
Write $S_j=\sum_m(1-\cos km)/m^j$. The sawtooth series $\sum_m\sin(km)/m=(\pi-k)/2$ integrates to $S_2=\pi k/2-k^2/4=q/4$, where $q=k(2\pi-k)$. Also $S_4''=\sum_m\cos(km)/m^2=\pi^2/6-q/4$, with $S_4(0)=S_4'(0)=0$. Two integrations give $S_4=k^2(4\pi^2-4\pi k+k^2)/48=q^2/48$. Therefore
$$G(k)=\frac{\alpha_1q}{2l^2}-\frac{\alpha_2q^2}{8l^4}.$$
In the uniform state all $c_n$ are equal, so variations of $L_n$ do not contribute at first order. The second difference of $\delta c_n=c_0\delta\mu_n/kT$ is $-2(1-\cos k)\delta c_n$. The two minus signs make this contribution to $\omega$ positive when $G>0$.

*Deposition part.* This contributes $\Omega F[g_+'(e^{ik}-1)+g_-'(1-e^{-ik})]$. Its real part is $-\Omega F(1-\cos k)\Delta'(l)$. Its imaginary part is $\Omega F\sin k$, because $g_++g_-=l$. With $L=l+d_++d_-$,
$$\Delta'=\frac{(d_--d_+)(L-l)}{L^2}=\frac{d_-^2-d_+^2}{L^2}.$$

Together,
$$\mathrm{Re}\,\omega=(1-\cos k)\left[\frac{2\Omega^2Dc_0G(k)}{kTL}-\Omega F\frac{d_-^2-d_+^2}{L^2}\right].$$
With a normal barrier, the step behind a wide terrace gains more from it than the step ahead, so the terrace narrows. This opposes the elastic attraction.

## (d) What flux suppresses pairing, and does it also suppress longer bunches?

**Solution.** Pairing displaces neighbours oppositely, so $k=\pi$ and $q=\pi^2$. Setting the bracket to zero gives
$$F_c=\frac{2\Omega Dc_0L\,G(\pi)}{kT(d_-^2-d_+^2)},\qquad G(\pi)=\frac{\pi^2\alpha_1}{2l^2}-\frac{\pi^4\alpha_2}{8l^4}.$$
Small pair displacements decay for $F>F_c$.

Several limits show the content of this result:

- As $d_-\to d_+$ the threshold diverges, provided $G(\pi)>0$. With the fast diffusion assumed in (b), deposition without asymmetry does not stabilise the spacing. Step motion, neglected there, adds a weak stabilising term, which makes the threshold large but finite.
- For an inverse barrier, $d_-<d_+$, deposition strengthens the instability.
- For $d_-\gg l,d_+$, $F_c\approx2\Omega Dc_0G(\pi)/(kTd_-)$. In this limit the deposition term has saturated, and a stronger barrier lowers the threshold because it slows elastic relaxation.
- With $l_0=\sqrt{\alpha_2/\alpha_1}$, $G(\pi)<0$ when $l<\pi l_0/2$. Repulsion then prevents pairing without deposition.

The bracket in (c) depends on $k$ through $G$ alone, so the last mode to be stabilised has the largest $G$. Setting $dG/dq=0$ gives $q_*=2l^2/l_0^2$. If $l\ge\pi l_0/\sqrt2$, then $q_*\ge\pi^2$, $G$ rises up to $q=\pi^2$, and $F_c$ stabilises every straight-step mode. At smaller spacing the maximum lies at $q_*$, where $G_{\max}=\alpha_1^2/(2\alpha_2)$. This value must replace $G(\pi)$ if all modes are to decay.

## (e) Can a pair of finite displacement survive above $F_c$?

**Solution.** Let the terrace widths alternate as $l+w,\ l-w$, with step 1 behind the wide terrace. The pattern repeats with period $P=2l$. The sums needed are $\sum_m(r+mP)^{-1}=(\pi/P)\cot(\pi r/P)$, taken symmetrically, and half its second derivative, $\sum_m(r+mP)^{-3}=(\pi/P)^3\cot(\pi r/P)\csc^2(\pi r/P)$.

At $r=l+w$, with $p=\pi/(2l)$, the cotangent is $-\tan pw$ and the squared cosecant is $\sec^2pw$. Thus $\mu_1=-\mu_2=\Omega\Phi$, where
$$\Phi(w)=p\tan(pw)\,[\alpha_1-\alpha_2p^2\sec^2(pw)].$$

In $\dot w=\dot x_2-\dot x_1$ the elastic term is $2\Omega D(c_1-c_2)[1/(L+w)+1/(L-w)]$, with $c_1-c_2=2c_0\Omega\Phi/kT$. The bracket equals $2L/(L^2-w^2)$. The deposition term is $-\Omega F[\Delta(l+w)-\Delta(l-w)]$, and
$$\frac{l+w}{L+w}-\frac{l-w}{L-w}=\frac{2w(L-l)}{L^2-w^2}.$$
Both terms share a denominator:
$$\dot w=\frac{2\Omega}{L^2-w^2}\left[\frac{4\Omega Dc_0L\Phi(w)}{kT}-F(d_-^2-d_+^2)w\right].$$
The flux that balances displacement $w$ is therefore
$$\frac{F(w)}{F_c}=\frac{2\Phi(w)}{wG(\pi)}.$$

For small $w$, $\tan pw\approx pw(1+p^2w^2/3)$ and $\sec^2pw\approx1+p^2w^2$, so
$$\frac{\Phi}{w}\approx p^2\left[\alpha_1-\alpha_2p^2+\frac{p^2w^2}{3}(\alpha_1-4\alpha_2p^2)\right].$$
The first two terms equal $G(\pi)/2$, which recovers $F_c$. The required flux rises with $w$ if $\alpha_1>4\alpha_2p^2$, that is, if $l>\pi l_0$. Just above $F_c$ a small pair displacement then decays, while a sufficiently large one grows until repulsion stops it.

## (f) Evaluate the threshold for a dilute SiGe film on vicinal Si(111).

Use these rough, silicon-like values: $Y=170$ GPa, $\nu=0.26$, misfit 0.5%, $h=0.3135$ nm, $\Omega=0.0638$ nm², $\alpha_2=0.05$ eV nm, $l=20$ nm, $T=700$ K. The diffusion barrier is 0.75 eV, the adatom formation energy 0.50 eV and the Ehrlich-Schwoebel barrier 0.15 eV. With hop length $a=0.384$ nm, attempt rate $\nu_0=10^{13}$ s⁻¹ and $kT=0.0603$ eV, these give $D=\tfrac14\nu_0a^2e^{-0.75/kT}=1.468\times10^6$ nm²/s and $\Omega c_0=e^{-0.50/kT}=2.513\times10^{-4}$. The attachment lengths are taken as $d_+=a=0.384$ nm and $d_-=0.384\,e^{0.15/0.0603}=4.62$ nm.

**Solution.** The stress is $170\times0.005/0.74=1.149$ GPa. Part (a) gives $\alpha_1=2.83\times10^{-3}$ eV/nm and hence $l_0=4.21$ nm. The spacing exceeds $\pi l_0/\sqrt2=9.34$ nm, so pairing is the last straight-step mode to be stabilised. Then
$$G(\pi)=(3.49-0.38)\times10^{-5}=3.11\times10^{-5}\ \text{eV/nm}^3.$$
With $L=25.0$ nm, $d_-^2-d_+^2=21.2$ nm² and $\Omega Dc_0=369$ nm²/s,
$$R_c=\frac{2(369)(0.0638/0.0603)(25.0)(3.11\times10^{-5})}{21.2}\approx0.029\ \text{bilayer/s},$$
or $0.54$ nm/min.

Without deposition the pairing rate is $2R_c(d_-^2-d_+^2)/L^2=1.94\times10^{-3}$ s⁻¹, a growth time of 515 s. Six steps were followed with the nonlinear equations from a pair amplitude of 0.02 nm. After 1500 s the amplitude had changed by a factor 1.790 at $0.8R_c$ and 0.559 at $1.2R_c$. The linear law predicts $e^{\pm0.2(1.94\times10^{-3})(1500)}=e^{\pm0.58}$, in agreement.

Since $l>\pi l_0=13.2$ nm, finite pairs can persist above threshold. At $1.05R_c$ the critical displacement is $w=6.2$ nm, which means terraces of 26.2 and 13.8 nm. The largest balancing flux is $1.128R_c$, reached at $w=11.3$ nm; above it, alternating pairs of any displacement shrink.

At $l=8$ nm, other inputs fixed, pairing stops at 0.033 bilayer/s, but all modes decay only above 0.038 bilayer/s.

## (g) How far can this threshold be trusted for a real film?

**Solution.** *Kinetic inputs.* With the other parameters fixed, $R_c$ is 0.0044 bilayer/s at 650 K and 0.14 bilayer/s at 750 K. Most of this change comes from $Dc_0/d_-^2$, whose exponent contains $0.75+0.50+2(0.15)=1.55$ eV. At 700 K, barriers of 0.10 and 0.20 eV give 0.14 and 0.0067 bilayer/s. The threshold is thus an estimate of order of magnitude unless these energies are known.

*Diffusion and nucleation.* For pairing, including step motion in the diffusion problem strengthens the stabilising term by about 0.25%. The largest terrace supersaturation is $S=0.57\%$. For step energy $\beta=0.2$ eV/nm, a circular island has energy $2\pi r\beta-\pi r^2kT\ln(1+S)/\Omega$. Its maximum, $\pi\beta^2\Omega/[kT\ln(1+S)]$, is about 390 $kT$, at a diameter of 75 nm. An island that large would not fit on a 20 nm terrace, and smaller ones tend to shrink, so nucleation is negligible for these inputs.

*Meandering.* Displace all steps together by $\zeta\cos Qy$, with $y$ along the steps. The density amplitude obeys $c_1''=Q^2c_1$. The difference between the fluxes at the two terrace edges gives $\omega\zeta=-\Omega DQ^2\int_0^lc_1\,dx$. For $Ql\ll1$, $c_1$ is a rigid shift of the steady profile $c_s$ plus a uniform curvature term: $c_1=-\zeta c_s'+c_0(\Omega\tilde\gamma/kT)Q^2\zeta$, where $\tilde\gamma$ is the step stiffness. From (b), $c_s(l)-c_s(0)=Fl\Delta/(2D)$, so
$$\omega=\tfrac12\Omega Fl\Delta\,Q^2-\Omega Dc_0\frac{\Omega\tilde\gamma}{kT}lQ^4.$$
The barrier that suppresses pairing makes long meanders grow. At $R_c$, with $\tilde\gamma=0.3$ eV/nm, the fastest has a wavelength near 435 nm and a growth time near 9900 s, during which 89 nm of film is deposited. Elastic attraction is omitted here. Its size follows from (a): for $Ql\ll1$ the meander is a surface ripple of height amplitude $h\zeta/l$, with traction amplitude $\tau=\sigma Qh\zeta/l$ and elastic energy $-(1-\nu^2)\tau^2/(2YQ)$ per area. This is $-\pi\alpha_1Q\zeta^2/(4l)$ per unit length of step, against a stiffness energy $\tilde\gamma Q^2\zeta^2/4$. The ratio $\pi\alpha_1/(l\tilde\gamma Q)$ is about 0.10 at this wavelength, so attraction would offset about 10% of the stiffness term.

*Film thickness.* At $R_c$, 4.6 nm is deposited in the 515 s pairing time. At $F=xF_c$ the pairing rate is $(1-x)$ times its zero-flux value, so one e-fold of growth or decay takes $4.6\,x/|x-1|$ nm of film. At $1.2F_c$ this is 28 nm. Balancing the work $\sigma bh_f$ against the energy per length of an edge dislocation with Burgers vector $b=0.384$ nm, taken as $Yb^2[\ln(h_f/b)+1]/[8\pi(1-\nu^2)]$, and using $\sigma=Y\varepsilon/(1-\nu)$, gives
$$h_f\approx\frac{b}{8\pi(1+\nu)\varepsilon}\left[\ln\frac{h_f}{b}+1\right]\approx10\ \text{nm}$$
for misfit $\varepsilon$, with a rough core term. This estimate is for a Burgers vector lying in the interface. Such a dislocation cannot glide in from the surface of a (111) film. Those that can, on inclined $\{111\}$ planes, each relieve less misfit and need a film several times thicker. At fluxes this close to $F_c$, misfit dislocations may thus become energetically favourable before existing pairs have decayed much, but whether they form so early is not settled here.

*The real case.* A 0.5% misfit corresponds roughly to 12% Ge, and 0.54 nm/min is a slow but accessible rate in molecular-beam epitaxy. Real steps are not perfectly straight: with the stiffness used above, thermal wandering alone spreads local terrace widths by several nm, comparable with the critical displacement at $1.05R_c$. Ge can also segregate, which breaks the assumption of uniform composition. If segregation doubled the stress at the steps with all else fixed, $\alpha_1$ would rise fourfold, and $G(\pi)$ and $R_c$ by a factor of about 4.4. Different mobilities of Si and Ge are also left out, and their effect is not sized here. The strain field of the steps can also alter the adatom diffusion barriers. For a coupling of a few eV per unit strain, this could change the stabilising term by tens of per cent in either direction. Growing faster than $R_c$ is thus a rule for small pair displacements of nearly straight steps with a normal barrier, before dislocations or meanders intervene. The numerical output below lists the values used.

## Table of computed values

```
lattice parameter 0.543 nm; Young 170 GPa
Poisson ratio 0.26; misfit 0.50 %
step height 0.3135 nm; area per atom 0.0638 nm2
film stress 1.149 GPa
alpha1 2.826e-03 eV/nm; alpha2 0.050 eV nm
length l0 4.21 nm
pi l0/2 6.61 nm
pi l0/sqrt2 9.34 nm
pi l0 13.21 nm
spacing 20.0 nm; miscut 0.90 deg
temperature 700 K; kT 0.0603 eV
attempt rate 1.0e+13 1/s; hop length 0.384 nm
diffusion barrier 0.75 eV; adatom energy 0.50 eV
ES barrier 0.15 eV
diffusivity 1.468e+06 nm2/s; equilibrium coverage 2.513e-04
d_lower 0.384 nm; d_upper 4.616 nm; Lk 25.00 nm
G(pi) 3.106e-05 eV/nm3
THRESHOLD 0.0287 bilayer/s = 0.539 nm/min
pairing rate without flux 1.940e-03 1/s; time 515 s
film grown in that time at threshold 4.63 nm
pair amplitude gain in 1500 s: at 0.8 Rc 1.790, at 1.2 Rc 0.559
threshold at 650 K 0.0044 bilayer/s
threshold at 750 K 0.1445 bilayer/s
threshold for ES barrier 0.10 eV 0.1388 bilayer/s
threshold for ES barrier 0.20 eV 0.0067 bilayer/s
critical pair displacement w at 1.05 Rc 6.20 nm
flux against any w: 1.128 Rc (at w = 11.3 nm)
spacing 8 nm: pairing threshold 0.0332 bilayer/s
spacing 8 nm: all-mode threshold 0.0383 bilayer/s
step motion changes ES term by 0.247 %
largest terrace supersaturation 0.57 %
step energy for nucleation 0.20 eV/nm
nucleation barrier 23.57 eV = 391 kT
step stiffness 0.30 eV/nm
meander wavelength at Rc 435 nm
meander growth time at Rc 9931 s
film grown in meander time 89.2 nm
elastic/stiffness ratio in meander 0.102
rough misfit-dislocation thickness 10.4 nm
```
